\section*{What has to be explained}

A floating-gate cell is cycled with fixed Fowler--Nordheim pulses while its tunnel oxide collects electrons. Some sit in the bulk of the oxide, others at the silicon interface. We shall find how each kind moves the programmed and the erased threshold voltage. Cover the text below each question until you have committed yourself to an answer.

\section*{Premises and conventions}

\begin{itemize}
\item The problem is one-dimensional. The tunnel oxide, of permittivity $\varepsilon$, fills $0<x<t$. The channel of an n-channel cell is at $x=0$, the floating gate at $x=t$. Capacitances and charges are per unit area.
\item Potentials $\phi$ are measured from the silicon body, and work-function differences are set to zero. The symbol $G=d\phi/dx$ is positive when electrons are pulled from the channel towards the floating gate.
\item The floating gate is an equipotential with charge $\sigma$. It couples to the control gate through $c_p$ and to the channel through $c_t=\varepsilon/t$, and to nothing else. The coupling ratio is $\alpha=c_p/(c_p+c_t)$.
\item Trapped electrons have volume density $n(x)$ and total $N_{ot}=\int_0^t n\,dx$. They stay fixed during a pulse and the reading after it.
\item At reading, a sheet of $N_{it}$ electrons per area sits at $x=0$. Its occupation during the pulses may differ.
\item The threshold voltage $V_T$ is the control-gate voltage, at vanishing drain bias, that brings the silicon surface to a fixed potential $\psi_r$ and a fixed silicon-side displacement. We write that displacement as $\varepsilon G_t$ in the sense of $G$.
\item The programming pulse holds the control gate at $+V_P$ against the body, the erase pulse at $-V_E$. The surface potential has the constant value $\psi_P$ in the first and $\psi_E$ in the second, whatever the trapped charge.
\item Current crosses the oxide by Fowler--Nordheim emission through a barrier without image-force lowering. Nothing beyond the exit of the barrier limits it. No charge leaves the floating gate between pulse and reading.
\end{itemize}

\section*{Step 1: the field inside a charged oxide}

\textbf{Predict.} Electrons are trapped halfway through the oxide. Is $G$ larger on the channel side or on the floating-gate side?

Poisson's equation for the charge density $-qn$ reads
\begin{equation}
\frac{dG}{dx}=\frac{q\,n(x)}{\varepsilon}.
\end{equation}
So $G$ grows towards the floating gate. With $G_0$ the value just inside the oxide at the channel, and $G_f$ the value at the floating gate,
\begin{equation}
G_f=G_0+\frac{qN_{ot}}{\varepsilon}.
\end{equation}
A second integration gives the floating-gate potential. Exchanging the order of the double integral turns it into a first moment:
\begin{equation}
\phi_f=\psi+G_0t+\frac{q}{\varepsilon}\int_0^t(t-x)\,n(x)\,dx
=\psi+G_0t+\frac{qN_{ot}}{\varepsilon}(t-\bar x),
\end{equation}
where $\psi$ is the surface potential and $\bar x$ the centroid of the trapped electrons.

\section*{Step 2: from pulse to reading}

Gauss's law on the floating gate adds the charges on its two faces:
\begin{equation}
\sigma=c_p(\phi_f-V_{CG})+\varepsilon G_f .
\end{equation}
Compare two instants with the same $\sigma$ and the same $n(x)$: the end of a pulse, and the reading at threshold.

\textbf{Predict.} Which terms of Step 1 survive when the two instants are subtracted?

The terms in $N_{ot}$ are equal at both instants and cancel, centroid included. What remains is a field change $\Delta G$ that is uniform across the oxide, and a change $\Delta\psi$ of surface potential. Therefore
\begin{equation}
0=c_p(\Delta\psi+t\,\Delta G-\Delta V_{CG})+\varepsilon\,\Delta G .
\end{equation}
Since $1+c_t/c_p=1/\alpha$, this becomes
\begin{equation}
\Delta V_{CG}=\Delta\psi+\frac{t}{\alpha}\,\Delta G .
\end{equation}
At reading, the interface sheet separates the silicon from the oxide. Gauss's law across it fixes the oxide field at threshold:
\begin{equation}
G_0^{\,\mathrm{read}}=G_t+\frac{qN_{it}}{\varepsilon}.
\end{equation}
The threshold after any pulse now follows once we know $G_0$ at the end of that pulse.

\section*{Step 3: what the tunnelling current sees}

Let $F>0$ be the field magnitude in the oxide at the cathode. The cathode is the channel in programming, so $F=G_0$. It is the floating gate in erasing, so $F=-G_f$. An electron meets a barrier of height $\Phi$ that falls linearly with distance $s$ from the cathode and ends at
\begin{equation}
s_t=\frac{\Phi}{qF}.
\end{equation}
The WKB exponent for an electron of oxide mass $m$ is
\begin{equation}
\frac{2}{\hbar}\int_0^{s_t}\!\sqrt{2m(\Phi-qFs)}\;ds=\frac{B}{F},\qquad
B=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3q\hbar}.
\end{equation}

\textbf{Predict.} Where must the trapped electrons lie if this integral is to ignore them at given $F$?

They must lie farther than $s_t$ from the cathode. The barrier up to $s_t$ is then the same straight line as in a clean oxide. Past the trapped electrons the field magnitude is larger than $F$, in either polarity. The band edge keeps falling, and no second barrier arises. We require this for both cathodes: all of $n(x)$ lies more than $s_t$ from each electrode. The Fowler--Nordheim law then holds with the cathode field alone:
\begin{equation}
J=aF^2e^{-B/F},
\end{equation}
with $a$ a constant.

\section*{Step 4: why a fixed pulse clamps the cathode field}

During a programming pulse $V_{CG}$, $\psi$ and $n(x)$ are constant. Differentiating the charge balance of Step 2 in time gives $\dot\sigma=(c_pt+\varepsilon)\dot F$. Arriving electrons make $\dot\sigma=-J$. In erasing both signs reverse. Because $c_pt+\varepsilon=\varepsilon/(1-\alpha)$, both polarities obey
\begin{equation}
\frac{dF}{d\tau}=-\frac{1-\alpha}{\varepsilon}\,aF^2e^{-B/F},
\end{equation}
where $\tau$ is time. Trapped charge does not appear in this equation. It can enter through the starting field $F_i$ alone.

To integrate, note that $e^{B/F}/F^2$ is the derivative of $-e^{B/F}/B$. For a pulse of length $t_p$,
\begin{equation}
e^{B/F}=e^{B/F_i}+K,\qquad K=\frac{aB(1-\alpha)t_p}{\varepsilon}.
\end{equation}

\textbf{Predict.} A strong pulse starts at a high field. Which term on the right wins?

A high $F_i$ makes $e^{B/F_i}$ small. When it is small against $K$, and $K>1$, the final field tends to
\begin{equation}
F_c=\frac{B}{\ln K}.
\end{equation}
This value contains neither the starting state nor the trapped charge. The memory of the start is measured by
\begin{equation}
\frac{\partial F}{\partial F_i}=\left(\frac{F}{F_i}\right)^{2}e^{\,B/F_i-B/F},
\end{equation}
which falls exponentially as $B/F-B/F_i$ grows. ``Clamped'' means this limit. We write $F_P$ and $F_E$ for the clamped fields of programming and erasing.

\section*{Step 5: the programmed threshold}

\textbf{Predict.} Electrons in the oxide repel electrons in the channel. Do bulk traps raise the programmed threshold?

The channel is the cathode, so $G_0=F_P$ at the end of the pulse. Hence $\Delta G=F_P-G_t-qN_{it}/\varepsilon$ and $\Delta V_{CG}=V_P-V_T^P$. The relation of Step 2 gives
\begin{equation}
V_T^P=V_P-(\psi_P-\psi_r)-\frac{t}{\alpha}\left(F_P-G_t-\frac{qN_{it}}{\varepsilon}\right).
\end{equation}
There is no $N_{ot}$ here. Bulk electrons leave the programmed threshold where it was. The pulse fixes the field at the channel side of the oxide, and reading tests the field at that same side.

\section*{Step 6: the erased threshold}

\textbf{Predict.} What changes when the floating gate becomes the cathode?

Now the clamp acts at the far side of the trapped charge: $G_f=-F_E$. Step 1 carries this to the channel side:
\begin{equation}
G_0=-F_E-\frac{qN_{ot}}{\varepsilon}.
\end{equation}
With $\Delta V_{CG}=-V_E-V_T^E$, the relation of Step 2 yields
\begin{equation}
V_T^E=-V_E-(\psi_E-\psi_r)+\frac{t}{\alpha}\left(F_E+G_t+\frac{qN_{ot}}{\varepsilon}+\frac{qN_{it}}{\varepsilon}\right).
\end{equation}
The clamp and the reading sit on opposite sides of the bulk charge. The field step across that charge therefore appears in full, wherever its centroid lies.

\section*{Step 7: the result}

Subtract the values for an oxide without trapped charge:
\begin{equation}
\delta V_T^P=\frac{qN_{it}t}{\alpha\varepsilon},\qquad
\delta V_T^E=\frac{q(N_{it}+N_{ot})t}{\alpha\varepsilon}.
\end{equation}
The window $W=V_T^P-V_T^E$ changes by
\begin{equation}
\delta W=-\frac{qN_{ot}t}{\alpha\varepsilon}.
\end{equation}
Interface charge shifts the window without narrowing it. Bulk charge closes it from the erased side.

\textbf{Predict.} You are given the two shifts. Can you recover the two densities?

Yes. The programmed shift gives $N_{it}$, and the difference of the shifts gives $N_{ot}$:
\begin{equation}
N_{it}=\frac{\alpha\varepsilon}{qt}\,\delta V_T^P,\qquad
N_{ot}=\frac{\alpha\varepsilon}{qt}\left(\delta V_T^E-\delta V_T^P\right).
\end{equation}

\section*{Step 8: where did the centroid go?}

The first moment of the charge did enter $\phi_f$, so it must show up somewhere.

\textbf{Predict.} Which quantity absorbs it?

Put the clamped fields into the charge balance and collect the terms in $N_{ot}$. The stored charges change by
\begin{equation}
\delta\sigma_P=qN_{ot}\left[1+\frac{c_p(t-\bar x)}{\varepsilon}\right],\qquad
\delta\sigma_E=-\frac{c_p\,qN_{ot}\,\bar x}{\varepsilon}.
\end{equation}
After programming, the floating gate holds fewer electrons than before, by just the amount that cancels the effect of the traps on the reading. After erasing, it holds more. The centroid controls the stored charge, and the threshold does not reveal it. At fixed $\sigma$, by contrast, the charge balance gives a threshold shift
\begin{equation}
\left.\delta V_T\right|_{\sigma}=\frac{qN_{ot}}{\varepsilon}(t-\bar x)+\frac{qN_{ot}}{c_p},
\end{equation}
which does depend on $\bar x$. The fixed pulses, and not the reading, remove that dependence.

\section*{Step 9: is the pulse strong enough?}

The clamp needs a high starting field. Let each pulse start from the state left by the opposite one. Apply the relation of Step 2 to the start and to the end of the programming pulse. The control-gate voltage and surface potential of the pulse are the same in both, while the thresholds are $V_T^E$ and $V_T^P$. Subtraction gives
\begin{equation}
F_i=F+\frac{\alpha W}{t}.
\end{equation}
The erase pulse gives the same relation for its own cathode field.

If $K$ is equal for both polarities, $F_P=F_E=F$ satisfies both pulse equations. Inserting $W$ from Steps 5 and 6 gives
\begin{equation}
F_i=\frac{\alpha}{t}\,(V_P+V_E-\psi_P+\psi_E)-\frac{qN_{ot}}{\varepsilon}-F .
\end{equation}
Together with $e^{B/F}=e^{B/F_i}+K$, this determines $F$ without assuming the clamp. It lets us test the result.

\section*{Numerical illustration: two model tunnel oxides}

Take two model cells, one labelled dry SiO$_2$ and one labelled nitrided. All parameters are assumed, and the labels imply no ranking of real films. Both cells have $t=$ 8~nm, $\alpha=$ 0.6, relative permittivity 3.9, barrier $\Phi=$ 3.1~eV, oxide mass 0.4 electron masses and $a=$ 0.001~mA/V$^2$, the last three for either cathode. Pulses last 1~ms with $V_P=$ 16~V and $V_E=$ 16~V. The surface potentials are $\psi_P=$ 1.0~V, $\psi_r=$ 0.8~V and $\psi_E=$ −0.1~V, and $G_t=$ 0.03~V/nm.

After cycling, the dry model holds $N_{ot}=$ 0.015~nm$^{-2}$ and $N_{it}=$ 0.004~nm$^{-2}$. The nitrided model holds $N_{ot}=$ 0.005~nm$^{-2}$ and $N_{it}=$ 0.006~nm$^{-2}$. The bulk electrons form a sheet in the middle of the oxide. A fresh cell has neither charge.

\textbf{Predict.} Which model has the larger programmed shift, and which loses more window?

First the clamp. The formulas give $B=$ 23.6~V/nm and $\ln K=$ 26.3, hence $F_c=$ 0.895~V/nm. The barrier at the end of the pulse in the dry model is 3.46~nm thick, less than the distance of 4.00~nm from either electrode to the sheet. The field falls during a pulse, so the barrier was thinner before. The nitrided model passes the same test.

The result of Step 7 then gives these shifts:

\begin{center}
\begin{tabular}{lccc}
Model & $\delta V_T^P$ (V) & $\delta V_T^E$ (V) & $\delta W$ (V)\\
\hline
Dry & 0.25 & 1.18 & -0.93\\
Nitrided & 0.37 & 0.68 & -0.31
\end{tabular}
\end{center}

Next, solve the pulse equations of Step 9 without the clamp:

\begin{center}
\begin{tabular}{lccc}
Cell & $V_T^P$ (V) & $V_T^E$ (V) & $W$ (V)\\
\hline
Fresh & 4.26 & -2.76 & 7.02\\
Dry, cycled & 4.51 & -1.59 & 6.09\\
Nitrided, cycled & 4.63 & -2.08 & 6.71
\end{tabular}
\end{center}

In the dry model, the bulk charge moves the programmed threshold by 0.036~mV through the incomplete clamp, against an erased shift of 0.928~V from the same charge. The nitrided model has the larger programmed shift, because it was given more interface charge. The dry model loses more window, because it was given more bulk charge.